**Unfolding the self-consistent phonon perturbation from irreducible wavevectors**

For a space-group operation g = {S|v} with Sτ_κ + v = τ_{gκ} + L_κ (τ atomic positions, L_κ a lattice vector), the self-consistent perturbation ∂V_{καq} = Σ_p e^{iq·R_p} ∂V/∂τ_{καp} = e^{iq·r} ∂v_{καq} obeys ∂V_{gκ,β,Sq}(r) = e^{iSq·L_κ} Σ_α S_{βα} ∂V_{καq}(S⁻¹(r−v)) and ∂v_{−q} = ∂v_q*. The program builds a plane-wave Kohn–Sham model with three Gaussian ions in space group P3₁21 (Hartree plus local-density exchange, Fermi–Dirac occupations) and solves the linear-response equation separately at each q without using symmetry. It asserts that the Bloch, periodic, Fourier and atomic-phase forms of the law, the folding by G₀, the step to −q, the response force constants and the gauge-invariant products of electron-phonon matrix elements agree with the separate solutions to a relative 10⁻⁶; the output shows differences below 10⁻⁹. It asserts a relative error above 0.05 when the atomic phase, v or the permutation is dropped for the screw rotation at q = (0.1, 0.2, 0.3), when the conjugation is dropped at the same q, and, as the largest error over the 3×3×1 mesh, when the G₀ factor is dropped, and the output shows 1.0 to 2.0. It also asserts that an 11-point grid along c breaks the symmetry of the ground-state potential, and that a shifted k mesh breaks the rotation law and the −q law off the mesh while the −q law survives for q on the mesh. Orbit counts are asserted against Burnside's lemma and give 34 irreducible points out of 216 on a 6×6×6 mesh. The single-atom derivative rebuilt from three irreducible q is asserted to match a central difference in a 27-atom supercell to 10⁻³, and it does so to 2.4×10⁻⁵ of the peak value 16.863 eV/Å.

## Verification by program

```python
# Result under test. For a space-group operation g={S|v}, S tau_k + v = tau_{gk} + L_k:
#   dV_{gk,b,Sq}(r) = exp(i Sq.L_k) sum_a S_ba dV_{k,a,q}(S^-1 (r-v)),  dv_{-q} = conj(dv_q),
# with dV_{k,a,q} = sum_p exp(i q.R_p) dV_scf/dtau_{k,a,p} = exp(i q.r) dv_{k,a,q}(r).
# Model: plane-wave Kohn-Sham crystal (Gaussian ions, Hartree, local-density exchange, Fermi-Dirac).
# DFPT is solved independently at each q and compared with the rotated result; the
# single-atom derivative built from irreducible q is compared with supercell differences.
# W: rotation in fractional coordinates, Wq: same for q and G, S: Cartesian. Atomic units inside.
import itertools
import numpy as np
import scipy.sparse as sp
from scipy.optimize import brentq
from scipy.special import expit
from scipy.constants import physical_constants as pc

HA = pc['Hartree energy in eV'][0]
BOHR = pc['Bohr radius'][0] * 1e10
FU = HA / BOHR
a_A, c_A, u, Z, sig_A, ecut_eV, kT_eV, h_A = 4.0, 5.0, 0.25, 2.0, 0.5, 40.0, 0.5, 0.005
SIG, ECUT, KT = sig_A / BOHR, ecut_eV / HA, kT_eV / HA
TP = 2j * np.pi

class Cell:
    def __init__(s, A, tau, mesh):
        s.A, s.tau, s.mesh = A, tau, tuple(mesh)
        s.B = 2 * np.pi * np.linalg.inv(A).T
        s.vol, s.ng = abs(np.linalg.det(A)), int(np.prod(mesh))
        ax = [np.rint(np.fft.fftfreq(n) * n).astype(int) for n in mesh]
        s.G = np.stack(np.meshgrid(*ax, indexing='ij'), -1).reshape(-1, 3)
        s.x = np.indices(s.mesh).reshape(3, -1).T / np.array(mesh)
    def flat(s, d):
        return np.ravel_multi_index(tuple(np.moveaxis(d % np.array(s.mesh), -1, 0)), s.mesh)
    def to_g(s, f):
        return np.fft.fftn(f.reshape((-1,) + s.mesh), axes=(1, 2, 3)).reshape(f.shape) / s.ng
    def to_r(s, f):
        return np.fft.ifftn(f.reshape((-1,) + s.mesh), axes=(1, 2, 3)).reshape(f.shape) * s.ng
    def qg(s, q):
        vec = (q + s.G) @ s.B
        q2 = (vec ** 2).sum(1)
        ok = (q2 > 1e-12) & (q2 <= 8 * ECUT)
        inv = np.where(ok, 1 / np.where(ok, q2, 1.0), 0.0)
        form = -4 * np.pi * Z * np.exp(-q2 * SIG ** 2 / 2) * inv / s.vol
        prec = np.where(q2 > 1e-12, q2 / (q2 + 0.9), 1.0)
        return vec, q2, inv, form, prec
    def prep(s, k):
        q2 = (((k + s.G) @ s.B) ** 2).sum(1)
        sel = q2 / 2 <= ECUT
        m = s.G[sel]
        T = None
        if len(m) > 200 and np.allclose(k, 0):  # cos/sin basis makes H real at Gamma
            pos = {tuple(g): i for i, g in enumerate(m)}
            T = sp.lil_matrix((len(m), len(m)), dtype=complex)
            for i, g in enumerate(m):
                j = pos[tuple(-g)]
                if i == j:
                    T[i, i] = 1
                elif i < j:
                    T[i, i] = T[j, i] = 2 ** -0.5
                    T[i, j], T[j, j] = 1j * 2 ** -0.5, -1j * 2 ** -0.5
            T = T.tocsr()
        return m, q2[sel] / 2, s.flat(m[:, None] - m[None]), T

def diag(p, Vg):
    H = Vg[p[2]] + np.diag(p[1])
    if p[3] is None:
        return np.linalg.eigh(H)
    T = p[3]
    e, Wv = np.linalg.eigh((T.T @ (T.conj().T @ H).T).T.real)
    return e, T @ Wv

fermi = lambda e, mu: expit(-(e - mu) / KT)

def scf(cell, kpts, V, tol):
    _, _, inv, form, prec = cell.qg(np.zeros(3))
    vion = cell.to_r(form * np.exp(-TP * cell.G @ cell.tau.T).sum(1)).real
    if V is None:
        V = cell.to_r(prec * cell.to_g(vion)).real
    preps = [cell.prep(k) for k in kpts]
    X, F = [], []
    for it in range(100):
        Vg = cell.to_g(V)
        st = [diag(p, Vg) for p in preps]
        ee = np.concatenate([e for e, _ in st])
        mu = brentq(lambda m: 2 * fermi(ee, m).sum() / len(kpts) - Z * len(cell.tau),
                    ee.min() - 1, ee.max() + 1, xtol=1e-14)
        ng = np.zeros(cell.ng, complex)
        for p, (e, U) in zip(preps, st):
            f = fermi(e, mu)
            o = f > 1e-14
            rho = ((U[:, o] * f[o]) @ U[:, o].conj().T).ravel()
            i = p[2].ravel()
            ng += np.bincount(i, rho.real, cell.ng) + 1j * np.bincount(i, rho.imag, cell.ng)
        ng *= 2 / (len(kpts) * cell.vol)
        n = cell.to_r(ng).real
        res = vion + cell.to_r(4 * np.pi * inv * ng).real - np.cbrt(3 * n / np.pi) - V
        if abs(res).max() < tol:
            return V, n, mu
        X, F = X[-8:] + [V], F[-8:] + [res]
        if len(X) > 1:
            dX, dF = np.diff(X, axis=0).T, np.diff(F, axis=0).T
            sc = np.linalg.norm(dF, axis=0)
            gam = np.linalg.lstsq(dF / sc, res, rcond=1e-10)[0] / sc
            V, res = V - dX @ gam, res - dF @ gam
        V = V + cell.to_r(prec * cell.to_g(res)).real
    raise RuntimeError('SCF not converged')

A = np.array([[a_A, 0, 0], [-a_A / 2, a_A * 3 ** 0.5 / 2, 0], [0, 0, c_A]]) / BOHR
tau = np.array([[u, 0, 1 / 3], [0, u, 2 / 3], [1 - u, 1 - u, 0]])
C = Cell(A, tau, (9, 9, 12))
kmesh = np.array([[i / 3, j / 3, 0] for i in (-1, 0, 1) for j in (-1, 0, 1)])

# space group by brute-force search
met = A @ A.T
allW = np.array(list(itertools.product((-1, 0, 1), repeat=9))).reshape(-1, 3, 3)
keep = abs(np.einsum('nji,jk,nkl->nil', allW, met, allW) - met).max((1, 2)) < 1e-8
ops = []
for W in allW[keep]:
    for j in range(3):
        v = tau[j] - W @ tau[0]
        v = v - np.floor(v + 1e-8)
        v[abs(v) < 1e-8] = 0
        d = (tau @ W.T + v)[:, None] - tau[None]
        hit = abs(d - np.rint(d)).max(2) < 1e-8
        if hit.any(1).all():
            perm = hit.argmax(1)
            Wi = np.rint(np.linalg.inv(W)).astype(int)
            ops.append(dict(W=W, Wi=Wi, Wq=Wi.T, v=v, perm=perm, S=A.T @ W @ np.linalg.inv(A.T),
                            L=np.rint(d[np.arange(3), perm]).astype(int)))
assert len(ops) == 6 and not any((o['W'] == -np.eye(3)).all() for o in ops)
ops.sort(key=lambda o: -np.trace(o['W']))
screw = [o for o in ops if o['W'][2, 2] == 1 and abs(o['v'][2] - 1 / 3) < 1e-8][0]

def asym(cell, V):
    Vg = cell.to_g(V)
    ins = cell.qg(np.zeros(3))[1] <= 8 * ECUT
    out = 0
    for o in ops:
        Gp = cell.G[ins] @ o['Wq'].T
        out = max(out, abs(Vg[cell.flat(Gp)] - np.exp(-TP * Gp @ o['v']) * Vg[ins]).max())
    return out

V0, n0, mu = scf(C, kmesh, None, 1e-11)
C11 = Cell(A, tau, (9, 9, 11))
as12, as11 = asym(C, V0), asym(C11, scf(C11, kmesh, None, 1e-11)[0])
assert as12 < 1e-10 and as11 > 1e-8
V0g, fx = C.to_g(V0), -np.cbrt(3 * n0 / np.pi) / (3 * n0)

def states(k):
    p = C.prep(k)
    return (p[0],) + tuple(diag(p, V0g))

def bare(q, atoms):
    vec, _, _, form, _ = C.qg(q)
    return C.to_r(np.array([-1j * vec[:, al] * form * np.exp(-TP * (q + C.G) @ tau[k])
                            for k in atoms for al in range(3)]))

def dfpt(q, atoms=(0, 1, 2), kpts=kmesh):
    _, _, inv, _, prec = C.qg(q)
    data = []
    for k in kpts:
        m, e, U = states(k)
        mq, eq, Uq = states(k + q)
        d = mq[:, None] - m[None]
        assert (abs(d).max((0, 1)) <= (np.array(C.mesh) - 1) // 2).all()
        idx = C.flat(d)
        de = e[None] - eq[:, None]
        small = abs(de) < 1e-6
        fm = fermi((e[None] + eq[:, None]) / 2, mu)
        Fw = np.where(small, -fm * (1 - fm) / KT,
                      (fermi(e, mu)[None] - fermi(eq, mu)[:, None]) / np.where(small, 1, de))
        Sc = sp.csr_matrix((np.ones(idx.size, complex), (idx.ravel(), np.arange(idx.size))),
                           shape=(C.ng, idx.size))
        data.append((idx, Fw, U, U.conj().T.copy(), Uq, Uq.conj().T.copy(), Sc))
    def chi0(x):
        c = C.to_g(x)
        out = np.zeros((C.ng, len(x)), complex)
        for idx, Fw, U, UH, Uq, UqH, Sc in data:
            M = np.ascontiguousarray(c[:, idx])
            out += Sc @ (Uq @ (Fw * (UqH @ M @ U)) @ UH).reshape(len(x), -1).T
        return out.T * 2 / (len(kpts) * C.vol)
    if np.allclose(q, 0):  # Fermi-level shift keeps the electron number fixed
        one = chi0(np.ones((1, C.ng), complex))[0]
        def chi(x):
            dg = chi0(x)
            return dg - np.outer(dg[:, 0] / one[0], one)
    else:
        chi = chi0
    kern = lambda dg: C.to_r(4 * np.pi * inv * dg) + fx * C.to_r(dg)
    b = bare(q, atoms)
    x, r, nb, hist = np.zeros_like(b), b.copy(), np.linalg.norm(b, axis=1), []
    for it in range(60):  # generalized conjugate residual solve of (1 - K chi0) dv = bare
        p = C.to_r(prec * C.to_g(r))
        ap = p - kern(chi(p))
        for pi, api in hist:
            cf = (api.conj() * ap).sum(1)[:, None]
            p, ap = p - cf * pi, ap - cf * api
        nn = np.linalg.norm(ap, axis=1)[:, None]
        p, ap = p / nn, ap / nn
        hist.append((p, ap))
        al = (ap.conj() * r).sum(1)[:, None]
        x, r = x + al * p, r - al * ap
        if (np.linalg.norm(r, axis=1) / nb).max() < 1e-9:
            return dict(v=x, n=C.to_r(chi(x)), b=b)
    raise RuntimeError('DFPT not converged')

def rot(d, q, o, form='periodic', use_v=True, use_perm=True, t=np.zeros(3)):
    qq = o['Wq'] @ q
    xp = (C.x - (o['v'] if use_v else 0) - t) @ o['Wi'].T
    ip = xp * np.array(C.mesh)
    assert abs(ip - np.rint(ip)).max() < 1e-8
    pull = C.flat(np.rint(ip).astype(int))
    Gp = C.G @ o['Wq'].T
    out = np.zeros_like(d)
    for k in range(3):
        kp = o['perm'][k] if use_perm else k
        blk = o['S'] @ d[3 * k:3 * k + 3]
        ph = np.exp(TP * qq @ (o['W'] @ tau[k] - tau[kp]))
        if form == 'periodic':
            val = ph * blk[:, pull]
        elif form == 'nophase':
            val = blk[:, pull]
        elif form == 'bloch':
            val = np.exp(TP * qq @ (o['L'][k] + t)) * np.exp(TP * xp @ q) * blk[:, pull]
        else:
            val = np.zeros_like(blk)
            val[:, C.flat(Gp)] = ph * np.exp(-TP * Gp @ o['v']) * blk
        out[3 * kp:3 * kp + 3] = val
    return out

def lam(q, o):
    M = np.zeros((9, 9), complex)
    for k in range(3):
        kp = o['perm'][k]
        M[3 * kp:3 * kp + 3, 3 * k:3 * k + 3] = np.exp(-TP * (o['Wq'] @ q) @ o['L'][k]) * o['S']
    return M

rel = lambda x, ref: abs(x - ref).max() / abs(ref).max()
atomic = lambda d, q: np.repeat(np.exp(TP * tau @ q), 3)[:, None] * d
fc = lambda s: s['b'].conj() @ s['n'].T * C.vol / C.ng
NB = 5
def gmat(k, q, dv):
    m, e, U = states(k)
    mq, eq, Uq = states(k + q)
    assert min(np.diff(e[:NB + 1]).min(), np.diff(eq[:NB + 1]).min()) > 1e-6
    return Uq[:, :NB].conj().T @ C.to_g(dv)[:, C.flat(mq[:, None] - m[None])] @ U[:, :NB]
tens = lambda g: np.einsum('amn,bmn->mnab', g.conj(), g)

q0, k0 = np.array([0.1, 0.2, 0.3]), np.array([0.15, -0.05, 0.1])
star = [dfpt(o['Wq'] @ q0) for o in ops]
s0 = star[0]
sm = dfpt(-q0)
g0 = gmat(k0, q0, s0['v'])
err = dict.fromkeys(['bare', 'density', 'periodic', 'bloch', 'bloch, v+t', 'fourier',
                     'atomic phase', '-Sq', 'force const', 'e-ph tensor'], 0.0)
def up(name, val):
    err[name] = max(err[name], val)
for i, (o, s) in enumerate(zip(ops, star)):
    qq = o['Wq'] @ q0
    up('bare', rel(rot(s0['b'], q0, o), s['b']))
    up('density', rel(rot(s0['n'], q0, o), s['n']))
    up('periodic', rel(rot(s0['v'], q0, o), s['v']))
    full = np.exp(TP * C.x @ qq) * s['v']
    up('bloch', rel(rot(s0['v'], q0, o, 'bloch'), full))
    up('bloch, v+t', rel(rot(s0['v'], q0, o, 'bloch', t=np.array([1., -2., 1.])), full))
    up('fourier', rel(rot(C.to_g(s0['v']), q0, o, 'fourier'), C.to_g(s['v'])))
    up('atomic phase', rel(rot(atomic(s0['v'], q0), q0, o, 'nophase'), atomic(s['v'], qq)))
    neg = sm['v'] if i == 0 else dfpt(-qq, (0,))['v']
    up('-Sq', rel(rot(s0['v'], q0, o).conj()[:len(neg)], neg))
    Lm = lam(q0, o)
    assert abs(Lm @ Lm.conj().T - np.eye(9)).max() < 1e-12
    up('force const', rel(Lm @ fc(s0) @ Lm.conj().T, fc(s)))
    up('e-ph tensor', rel(Lm @ tens(g0) @ Lm.conj().T, tens(gmat(o['Wq'] @ k0, qq, s['v']))))
err['e-ph at -k,-q'] = rel(tens(g0).conj(), tens(gmat(-k0, -q0, sm['v'])))
assert max(err.values()) < 1e-6 and rel(fc(s0).conj().T, fc(s0)) < 1e-6
ss = star[[o is screw for o in ops].index(True)]
qs = screw['Wq'] @ q0
ctrl = {'no atom phase': rel(rot(s0['v'], q0, screw, 'nophase'), ss['v']),
        'no v': rel(rot(s0['v'], q0, screw, use_v=False), ss['v']),
        'no permutation': rel(rot(s0['v'], q0, screw, use_perm=False), ss['v']),
        'no conjugation': rel(s0['v'], sm['v'])}

# twisted k mesh: breaks the point group and time reversal
twist = np.array([0.11, 0.05, 0.2])
kt, q1, p0 = kmesh + twist, np.array([1 / 3, 0, 0]), screw['perm'][0]
t0 = np.zeros_like(s0['v'])
t0[:3] = dfpt(q0, (0,), kt)['v']
tw_rot = rel(rot(t0, q0, screw)[3 * p0:3 * p0 + 3], dfpt(qs, (p0,), kt)['v'])
tw_off = rel(t0[:3].conj(), dfpt(-q0, (0,), kt)['v'])
tw_on = rel(dfpt(q1, (0,), kt)['v'].conj(), dfpt(-q1, (0,), kt)['v'])
assert tw_rot > 1e-3 and tw_off > 1e-3 and tw_on < 1e-6

def orbits(mesh, signs):
    mats = [sg * o['Wq'] for sg in signs for o in ops]
    pts, seen, reps = list(itertools.product(*map(range, mesh))), set(), []
    for p in pts:
        if p not in seen:
            reps.append(p)
            seen |= {tuple((M @ p) % mesh) for M in mats}
    P = np.array(pts)
    fixed = sum((((P @ M.T - P) % mesh) == 0).all(1).sum() for M in mats)
    assert fixed == len(reps) * len(mats)  # Burnside count
    return reps
mesh_q = np.array([3, 3, 1])
canon = lambda p: np.array([((p[0] + 1) % 3 - 1) / 3, ((p[1] + 1) % 3 - 1) / 3, 0])
irr = orbits(mesh_q, (1, -1))
direct = {p: dfpt(canon(p), (0, 1, 2) if p in irr else (0,))['v']
          for p in itertools.product(range(3), range(3), range(1))}
unf, e_fold, e_nofold = {}, 0, 0
for p in irr:
    for sg in (1, -1):
        for o in ops:
            d, qq = rot(direct[p], canon(p), o), sg * o['Wq'] @ canon(p)
            d = d if sg > 0 else d.conj()
            key = tuple(int(z) for z in np.rint(qq * mesh_q).astype(int) % mesh_q)
            G0 = np.rint(qq - canon(key))
            df, nr = d * np.exp(TP * C.x @ G0), len(direct[key])
            unf.setdefault(key, df)
            e_fold = max(e_fold, rel(df[:nr], direct[key]))
            e_nofold = max(e_nofold, rel(d[:nr], direct[key]))
ctrl['no G0 factor'] = e_nofold
assert len(unf) == 9 and e_fold < 1e-6 and min(ctrl.values()) > 0.05

# supercell central difference for atom 1 moved along x in the home cell
tile = lambda f: np.tile(f.reshape(C.mesh), (3, 3, 1)).ravel()
As = A * mesh_q[:, None]
taus = np.array([(t + [i, j, 0]) / mesh_q for i in range(3) for j in range(3) for t in tau])
Vpm = []
for sg in (1, -1):
    tt = taus.copy()
    tt[1] += sg * np.array([h_A / BOHR, 0, 0]) @ np.linalg.inv(As)
    SC = Cell(As, tt, (27, 27, 12))
    Vpm.append(scf(SC, np.zeros((1, 3)), tile(V0), 1e-8)[0])
fd = (Vpm[0] - Vpm[1]) / (2 * h_A / BOHR)
xs = SC.x * mesh_q
rec = sum(np.exp(TP * xs @ canon(p)) * tile(unf[p][3]) for p in unf) / 9
rec_b = sum(np.exp(TP * xs @ canon(p)) * tile(bare(canon(p), (1,))[0]) for p in unf) / 9
e_fd, e_fdb = rel(rec, fd), rel(rec_b, fd)
assert e_fd < 1e-3 and e_fdb > 0.05  # 1e-3 allows for the O(h^2) difference error

cx = lambda z: f'{z.real:+.5f}{z.imag:+.5f}i'
vec = lambda w: '(' + ', '.join(f'{z + 0.0:.4g}' for z in np.round(w, 6)) + ')'
print(f'a={a_A} A, c={c_A} A, u={u}, Z={Z}, sigma={sig_A} A, Ecut={ecut_eV} eV, kT={kT_eV} eV')
print(f'grid {C.mesh}, {len(kmesh)} k points, plane waves at Gamma {len(C.prep(np.zeros(3))[0])}')
print(f'1 Ha/bohr = {FU:.4f} eV/A; mu above lowest Gamma level {(mu - states(np.zeros(3))[1][0]) * HA:.4f} eV')
print(f'density min, max: {n0.min() / BOHR ** 3:.4f}, {n0.max() / BOHR ** 3:.4f} 1/A^3')
print(f'asymmetry of V(G): nz=12 {as12 * HA:.1e} eV, nz=11 {as11 * HA:.1e} eV')
for o in ops:
    print('W', o['W'].tolist(), 'v', vec(o['v']), 'perm', o['perm'].tolist())
print('screw S rows', vec(screw['S'][0]), vec(screw['S'][1]), vec(screw['S'][2]))
print('q', vec(q0), 'Sq', vec(qs), '(reciprocal-lattice units)')
for k in range(3):
    kp = screw['perm'][k]
    print(f'atom {k}->{kp}: L={screw["L"][k].tolist()}, e^(iSq.L)={cx(np.exp(TP * qs @ screw["L"][k]))},'
          f' e^(iSq.(Stau-tau\'))={cx(np.exp(TP * qs @ (screw["W"] @ tau[k] - tau[kp])))}')
Gx = np.array([1, 0, 1])
Gs, kp = screw['Wq'] @ Gx, screw['perm'][1]
c0, cs = C.to_g(s0['v'])[3:6, C.flat(Gx)] * FU, C.to_g(ss['v'])[3 * kp, C.flat(Gs)] * FU
ph1, ph2 = np.exp(TP * qs @ (screw['W'] @ tau[1] - tau[kp])), np.exp(-TP * Gs @ screw['v'])
pred = ph1 * ph2 * (screw['S'][0] @ c0)
assert abs(pred - cs) < 1e-6 * abs(cs) + 1e-7
print('G', Gx.tolist(), 'SG', Gs.tolist(), 'e^(-iSG.v) =', cx(ph2))
print('dv(atom 1; x,y,z; q; G) =', ', '.join(cx(z) for z in c0), 'eV/A')
print('bare dv(atom 1, x; q; G) =', cx(C.to_g(s0['b'])[3, C.flat(Gx)] * FU), 'eV/A')
print('sum_a S_xa dv_a =', cx(screw['S'][0] @ c0), 'eV/A; total phase', cx(ph1 * ph2))
print(f'dv(atom {kp}, x; Sq; SG): rotated {cx(pred)}, direct {cx(cs)} eV/A')
print(f'  direct in atomic units {cx(cs / FU)} Ha/bohr')
for name, val in err.items():
    print(f'max relative error over star, {name}: {val:.1e}')
for name, val in ctrl.items():
    print(f'control, {name}: relative error {val:.3f}')
print('twist', vec(twist), f': screw {tw_rot:.3f}, -q off mesh {tw_off:.3f}, -q on mesh {tw_on:.1e}')
for lab, s in (('q', s0), ('Sq', ss), ('-q', sm)):
    w = np.linalg.eigvalsh(fc(s)) * FU / BOHR
    print(f'response force constants at {lab}: lowest {w[0]:.4f}, highest {w[-1]:.4f} eV/A^2')
e0 = np.eye(9)[3]
gs = gmat(screw['Wq'] @ k0, qs, ss['v'])
print('k', vec(k0), 'Sk', vec(screw['Wq'] @ k0), '; pattern atom 1 along x, bands m=3, n=2 (from 0)')
print(f'|g(k,q)|={abs(e0 @ g0[:, 3, 2]) * FU:.5f}, |g(Sk,Sq)|={abs((lam(q0, screw) @ e0) @ gs[:, 3, 2]) * FU:.5f},'
      f' |g(-k,-q)|={abs(e0 @ gmat(-k0, -q0, sm["v"])[:, 3, 2]) * FU:.5f} eV/A')
for ms in ((3, 3, 1), (6, 6, 6)):
    ms = np.array(ms)
    print(f'q mesh {ms.tolist()}: {ms.prod()} points, irreducible {len(orbits(ms, (1,)))}'
          f' (rotations), {len(orbits(ms, (1, -1)))} (with -q)')
print('irreducible q:', ' '.join(vec(canon(p)) for p in irr), f'; unfolding error {e_fold:.1e}')
im = abs(fd).argmax()
print(f'supercell {len(taus)} atoms, h={h_A} A, peak at', vec(xs[im]), '(cell units)')
print(f'dV/dtau at peak: difference {fd[im] * FU:.4f}, unfolded {rec[im].real * FU:.4f}, bare {rec_b[im].real * FU:.4f} eV/A')
print(f'relative error vs difference: unfolded {e_fd:.1e}, bare only {e_fdb:.3f}')
print('ALL CHECKS PASSED')
```

Running it gives:

```
a=4.0 A, c=5.0 A, u=0.25, Z=2.0, sigma=0.5 A, Ecut=40.0 eV, kT=0.5 eV
grid (9, 9, 12), 9 k points, plane waves at Gamma 41
1 Ha/bohr = 51.4221 eV/A; mu above lowest Gamma level 7.3906 eV
density min, max: 0.0153, 0.3459 1/A^3
asymmetry of V(G): nz=12 1.2e-15 eV, nz=11 1.8e-05 eV
W [[1, 0, 0], [0, 1, 0], [0, 0, 1]] v (0, 0, 0) perm [0, 1, 2]
W [[-1, 1, 0], [-1, 0, 0], [0, 0, 1]] v (0, 0, 0.6667) perm [2, 0, 1]
W [[0, -1, 0], [1, -1, 0], [0, 0, 1]] v (0, 0, 0.3333) perm [1, 2, 0]
W [[-1, 0, 0], [-1, 1, 0], [0, 0, -1]] v (0, 0, 0.3333) perm [2, 1, 0]
W [[0, 1, 0], [1, 0, 0], [0, 0, -1]] v (0, 0, 0) perm [1, 0, 2]
W [[1, -1, 0], [0, -1, 0], [0, 0, -1]] v (0, 0, 0.6667) perm [0, 2, 1]
screw S rows (-0.5, -0.866, 0) (0.866, -0.5, 0) (0, 0, 1)
q (0.1, 0.2, 0.3) Sq (-0.3, 0.1, 0.3) (reciprocal-lattice units)
atom 0->1: L=[0, 0, 0], e^(iSq.L)=+1.00000+0.00000i, e^(iSq.(Stau-tau'))=+0.80902-0.58779i
atom 1->2: L=[-1, -1, 1], e^(iSq.L)=-1.00000+0.00000i, e^(iSq.(Stau-tau'))=-0.80902+0.58779i
atom 2->0: L=[-1, 0, 0], e^(iSq.L)=-0.30902+0.95106i, e^(iSq.(Stau-tau'))=+0.30902+0.95106i
G [1, 0, 1] SG [-1, 1, 1] e^(-iSG.v) = -0.50000-0.86603i
dv(atom 1; x,y,z; q; G) = -0.19672+0.36427i, -0.15662+0.25819i, -0.17630+0.31657i eV/A
bare dv(atom 1, x; q; G) = -0.23534+0.40762i eV/A
sum_a S_xa dv_a = +0.23400-0.40574i eV/A; total phase +0.91355+0.40674i
dv(atom 2, x; Sq; SG): rotated +0.37880-0.27548i, direct +0.37880-0.27548i eV/A
  direct in atomic units +0.00737-0.00536i Ha/bohr
max relative error over star, bare: 1.9e-15
max relative error over star, density: 2.7e-10
max relative error over star, periodic: 4.2e-10
max relative error over star, bloch: 4.2e-10
max relative error over star, bloch, v+t: 4.2e-10
max relative error over star, fourier: 4.8e-10
max relative error over star, atomic phase: 4.2e-10
max relative error over star, -Sq: 4.3e-10
max relative error over star, force const: 9.3e-11
max relative error over star, e-ph tensor: 3.2e-10
max relative error over star, e-ph at -k,-q: 2.1e-12
control, no atom phase: relative error 1.901
control, no v: relative error 1.741
control, no permutation: relative error 1.010
control, no conjugation: relative error 1.901
control, no G0 factor: relative error 1.970
twist (0.11, 0.05, 0.2) : screw 0.005, -q off mesh 0.033, -q on mesh 6.6e-16
response force constants at q: lowest -40.7759, highest -10.5449 eV/A^2
response force constants at Sq: lowest -40.7759, highest -10.5449 eV/A^2
response force constants at -q: lowest -40.7759, highest -10.5449 eV/A^2
k (0.15, -0.05, 0.1) Sk (-0.1, 0.15, 0.1) ; pattern atom 1 along x, bands m=3, n=2 (from 0)
|g(k,q)|=0.76699, |g(Sk,Sq)|=0.76699, |g(-k,-q)|=0.76699 eV/A
q mesh [3, 3, 1]: 9 points, irreducible 4 (rotations), 3 (with -q)
q mesh [6, 6, 6]: 216 points, irreducible 48 (rotations), 34 (with -q)
irreducible q: (0, 0, 0) (0, 0.3333, 0) (0.3333, 0.3333, 0) ; unfolding error 9.3e-10
supercell 27 atoms, h=0.005 A, peak at (2.778, 0.2222, 0.6667) (cell units)
dV/dtau at peak: difference 16.8632, unfolded 16.8634, bare 23.7978 eV/A
relative error vs difference: unfolded 2.4e-05, bare only 0.440
ALL CHECKS PASSED
```
